# Energy limits on electron avalanches in a thin dielectric film: verification in Python

```python
"""Energy limit on an electron avalanche in a thin dielectric film.

Result under test: if only electrons ionize, the number of ionizations along
any line of descent is at most
    0                                        if qV + K0 < E_th,
    1 + floor((qV + K0 - E_th) / E_g)        otherwise,
with V the film voltage, K0 the kinetic energy at entry, E_th the ionization
threshold and E_g <= E_th the energy used up per electron-hole pair.
If holes ionize too, this limit can fail. With a 9 eV gap and 10 V it fails for
entry at the band edge and a hole threshold up to about 11 eV; with a higher
hole threshold, or after tunnel injection, it still holds.
Energies are in eV, lengths in nm, fields in V/nm unless a name says otherwise.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

# Round model parameters, regime of silicon dioxide between silicon contacts
thickness = 20.0
field = 0.5                 # 5 MV/cm
gap = 9.0
threshold = 9.0
barrier = 3.1               # cathode Fermi level to conduction-band edge
mass_ratio = 0.42           # tunnelling mass / free-electron mass
eps_static = 3.9
eps_optical = 2.2
phonon_energy = 0.15
phonon_path = 1.0           # path per phonon emission
temperature = 400.0         # K
drift_speed = 1.0e7         # cm/s
defect_depth = 3.0
breakdown_field = 1.0       # 10 MV/cm
target = 40
voltage = field * thickness


def generation_limit(volts, entry, pair_cost, e_threshold):
    if volts + entry < e_threshold:
        return 0
    return 1 + math.floor((volts + entry - e_threshold) / pair_cost)


def search_generations(volts, entry, pair_cost, e_threshold,
                       holes_ionize=False, cap=100):
    """Explore every allowed history on an integer energy grid.

    A state is (charge direction, potential, kinetic energy). Carriers may
    move either way or lose energy; direction +1 is an electron, -1 a hole.
    """
    births = {(1, 0, entry)}
    for generation in range(cap):
        reached = set(births)
        stack = list(births)
        while stack:
            carrier, u, kinetic = stack.pop()
            moves = ((carrier, u + 1, kinetic + carrier),
                     (carrier, u - 1, kinetic - carrier),
                     (carrier, u, kinetic - 1))
            for state in moves:
                if (0 <= state[1] <= volts and state[2] >= 0
                        and state not in reached):
                    reached.add(state)
                    stack.append(state)
        daughters = (1, -1) if holes_ionize else (1,)
        births = {(kind, u, kinetic - pair_cost)
                  for _, u, kinetic in reached if kinetic >= e_threshold
                  for kind in daughters}
        if not births:
            return generation
    return cap


# Search against the closed formula, including thresholds above the gap
cases = [(10, 0, 9, 9), (17, 0, 9, 9), (18, 0, 9, 9), (20, 0, 9, 9),
         (10, 0, 3, 3), (27, 0, 6, 9), (26, 5, 6, 9), (30, 0, 4, 6),
         (8, 0, 9, 9), (120, 0, 3, 3), (119, 0, 3, 3)]
for case in cases:
    assert search_generations(*case) == generation_limit(*case), case
found = search_generations(10, 0, 9, 9)
bipolar = search_generations(10, 0, 9, 9, holes_ionize=True, cap=target)
bipolar_low = search_generations(8, 0, 9, 9, holes_ionize=True, cap=target)
assert found == 1 and bipolar == target and bipolar_low == 0


# Population when ballistic electrons ionize as soon as they can
def ballistic_population(volts):
    starts, collected = [0.0], 0
    while starts:
        start = starts.pop()
        if volts - start >= threshold:
            starts += [start + threshold] * 2
        else:
            collected += 1
    return collected


for volts in (8.0, 10.0, 20.0, 27.0, 46.0):
    limit = generation_limit(volts, 0, gap, threshold)
    assert ballistic_population(volts) == 2**limit
population = ballistic_population(voltage)

# Kinetic gain in a non-uniform field with a nonparabolic band
alpha = 0.3                 # 1/eV


def local_field(x):
    return field * (1 + 0.6 * np.cos(2 * np.pi * x / thickness))


def motion(_, state):
    x, momentum = state
    return [momentum / np.sqrt(1 + 2 * alpha * momentum**2), local_field(x)]


def at_anode(_, state):
    return state[0] - thickness


at_anode.terminal = True
path = solve_ivp(motion, (0, 1000), [0.0, 0.0], events=at_anode,
                 rtol=1e-10, atol=1e-12)
p_end = path.y_events[0][0][1]
kinetic_end = (np.sqrt(1 + 2 * alpha * p_end**2) - 1) / (2 * alpha)
assert abs(kinetic_end - voltage) < 1e-6

# Requirements for forty generations
needed_energy = target * gap
needed_thickness = needed_energy / field
assert generation_limit(needed_energy, 0, gap, threshold) == target
assert generation_limit(needed_energy - 1, 0, gap, threshold) == target - 1
largest_cost = voltage / target

# Tunnel-injected electron and anode hole injection
tunnel_energy = voltage - barrier
tunnel_generations = generation_limit(voltage, -barrier, gap, threshold)
hole_depth = gap - barrier
hole_spare = voltage - hole_depth

# Phonons, heat, higher field, defects
margin = voltage - threshold
ionization_distance = threshold / field
phonon_loss = ionization_distance / phonon_path * phonon_energy
missing_second = 2 * gap - voltage
thermal_energy = const.k * temperature / const.e
breakdown_voltage = breakdown_field * thickness
breakdown_generations = generation_limit(breakdown_voltage, 0, gap, threshold)
defect_generations = generation_limit(voltage, 0, defect_depth, defect_depth)

# Positive charge sheet in mid-film: potential maximum inside the film
eps_si = eps_static * const.epsilon_0
sheet_position = thickness / 2


def sheet_for_peak(peak):
    """Sheet charge in C/m^2 that makes the mid-film potential equal peak."""
    return 4 * eps_si * (peak - voltage / 2) / (thickness * 1e-9)


def poisson_peak(sheet):
    cells = 200
    step = thickness * 1e-9 / cells
    matrix = (np.diag(-2 * np.ones(cells - 1))
              + np.diag(np.ones(cells - 2), 1)
              + np.diag(np.ones(cells - 2), -1))
    source = np.zeros(cells - 1)
    source[cells // 2 - 1] = -sheet * step / eps_si
    source[-1] -= voltage
    return np.linalg.solve(matrix, source).max()


sheet_onset = sheet_for_peak(voltage)
sheet_forty = sheet_for_peak(needed_energy)
assert abs(poisson_peak(sheet_onset) - voltage) < 1e-8
assert abs(poisson_peak(sheet_forty) - needed_energy) < 1e-6
assert poisson_peak(0.8 * sheet_onset) < voltage + 1e-8
onset_field = voltage / sheet_position
forty_field = needed_energy / sheet_position

# Tunnelling current from the zero-temperature supply integral
mass = mass_ratio * const.m_e
field_si = field * 1e9


def triangular_exponent(height):
    return (4 * math.sqrt(2 * mass) * (height * const.e)**1.5
            / (3 * const.hbar * const.e * field_si))


def barrier_exponent(image_strength):
    """WKB exponent at the Fermi level; image_strength in eV nm."""
    root = math.sqrt(barrier**2 - 4 * field * image_strength)
    left = (barrier - root) / (2 * field)
    right = (barrier + root) / (2 * field)
    centre, half = (left + right) / 2, (right - left) / 2

    def integrand(angle):
        x = centre + half * math.sin(angle)
        image = image_strength / x if image_strength else 0.0
        height = max(barrier - field * x - image, 0.0)
        return math.sqrt(height) * half * math.cos(angle)

    area = quad(integrand, -math.pi / 2, math.pi / 2)[0]
    return 2 * math.sqrt(2 * mass * const.e) / const.hbar * area * 1e-9


exponent = triangular_exponent(barrier)
assert abs(barrier_exponent(0.0) / exponent - 1) < 1e-6
supply = quad(lambda w: w * math.exp(exponent - triangular_exponent(barrier + w)),
              0, 2)[0] * const.e**2
current = (4 * math.pi * const.m_e * const.e / const.h**3
           * supply * math.exp(-exponent))
closed_current = (const.e**3 * field_si**2 * const.m_e
                  / (8 * math.pi * const.h * mass * barrier * const.e)
                  * math.exp(-exponent))
# The closed form drops the curvature of the exponent, a few per cent here
assert abs(current / closed_current - 1) < 0.05
image_strength = (const.e / (16 * math.pi * const.epsilon_0 * eps_optical)) * 1e9
image_exponent = barrier_exponent(image_strength)
image_factor = math.exp(exponent - image_exponent)
current_cm2 = current * 1e-4
transit_time = thickness * 1e-7 / drift_speed
carriers_cm2 = current_cm2 * image_factor / const.e * transit_time
assert carriers_cm2 < 1

print(f"Film thickness: {thickness:.0f} nm")
print(f"Field: {field * 10:.0f} MV/cm")
print(f"Field energy per nm: {field:.2f} eV")
print(f"Largest energy gain: {voltage:.1f} eV")
print(f"Gain from integrated motion, non-uniform field: {kinetic_end:.4f} eV")
print(f"Gap (energy cost per pair): {gap:.1f} eV")
print(f"Ionization threshold: {threshold:.1f} eV")
print(f"Distance to first ionization: {ionization_distance:.1f} nm")
print(f"Generations, electrons only: {found}")
print(f"Largest electron number per injected electron: {population}")
print(f"Electron number after {target} generations: {2.0**target:.3e}")
print(f"Energy needed for {target} generations: {needed_energy:.0f} eV")
print(f"Thickness needed at this field: {needed_thickness:.0f} nm")
print(f"Largest cost allowing {target} in this film: {largest_cost:.2f} eV")
print(f"Generations if holes ionize with the same threshold, band-edge entry, 10 V (search stops at {target}): {bipolar}")
print(f"Generations if holes ionize, 8 V: {bipolar_low}")
print(f"Injection barrier: {barrier:.1f} eV")
print(f"Kinetic energy at anode after tunnelling: {tunnel_energy:.1f} eV")
print(f"Generations after tunnel injection: {tunnel_generations}")
print(f"Energy to inject a hole from the anode: {hole_depth:.1f} eV")
print(f"Energy to spare for anode hole injection: {hole_spare:.1f} eV")
print(f"Margin above first threshold: {margin:.1f} eV")
print(f"Phonon energy: {phonon_energy:.2f} eV")
print(f"Path per phonon emission: {phonon_path:.1f} nm")
print(f"Phonon loss over first ionization distance, straight path: {phonon_loss:.1f} eV")
print(f"Energy missing for second generation: {missing_second:.1f} eV")
print(f"Temperature of use: {temperature:.0f} K")
print(f"Thermal energy kT: {thermal_energy:.4f} eV")
print(f"Missing energy / kT: {missing_second / thermal_energy:.0f}")
print(f"Rough breakdown field: {breakdown_field * 10:.0f} MV/cm")
print(f"Energy gain at breakdown field: {breakdown_voltage:.0f} eV")
print(f"Generations at breakdown field: {breakdown_generations}")
print(f"Defect ionization energy: {defect_depth:.1f} eV")
print(f"Generations by defect ionization: {defect_generations}")
print(f"Static relative permittivity: {eps_static:.1f}")
print(f"Mid-film charge for peak = 10 V: {sheet_onset * 100:.2f} uC/cm2")
print(f"Same, elementary charges: {sheet_onset / const.e * 1e-4:.2e} /cm2")
print(f"Cathode-side field with that charge: {onset_field * 10:.0f} MV/cm")
print(f"Mid-film charge for peak = 360 V: {sheet_forty * 100:.0f} uC/cm2")
print(f"Cathode-side field with that charge: {forty_field * 10:.0f} MV/cm")
print(f"Tunnelling mass: {mass_ratio:.2f} free-electron masses")
print(f"Tunnelling exponent, triangular barrier: {exponent:.1f}")
print(f"Tunnelling current, triangular barrier: {current_cm2:.1e} A/cm2")
print(f"Optical relative permittivity: {eps_optical:.1f}")
print(f"Current factor from image force: {image_factor:.0f}")
print(f"Assumed drift speed: {drift_speed:.0e} cm/s")
print(f"Transit time: {transit_time:.1e} s")
print(f"Electrons in film at once, with image force: {carriers_cm2:.1e} /cm2")
print("success")
```

Printed output:

```
Film thickness: 20 nm
Field: 5 MV/cm
Field energy per nm: 0.50 eV
Largest energy gain: 10.0 eV
Gain from integrated motion, non-uniform field: 10.0000 eV
Gap (energy cost per pair): 9.0 eV
Ionization threshold: 9.0 eV
Distance to first ionization: 18.0 nm
Generations, electrons only: 1
Largest electron number per injected electron: 2
Electron number after 40 generations: 1.100e+12
Energy needed for 40 generations: 360 eV
Thickness needed at this field: 720 nm
Largest cost allowing 40 in this film: 0.25 eV
Generations if holes ionize with the same threshold, band-edge entry, 10 V (search stops at 40): 40
Generations if holes ionize, 8 V: 0
Injection barrier: 3.1 eV
Kinetic energy at anode after tunnelling: 6.9 eV
Generations after tunnel injection: 0
Energy to inject a hole from the anode: 5.9 eV
Energy to spare for anode hole injection: 4.1 eV
Margin above first threshold: 1.0 eV
Phonon energy: 0.15 eV
Path per phonon emission: 1.0 nm
Phonon loss over first ionization distance, straight path: 2.7 eV
Energy missing for second generation: 8.0 eV
Temperature of use: 400 K
Thermal energy kT: 0.0345 eV
Missing energy / kT: 232
Rough breakdown field: 10 MV/cm
Energy gain at breakdown field: 20 eV
Generations at breakdown field: 2
Defect ionization energy: 3.0 eV
Generations by defect ionization: 3
Static relative permittivity: 3.9
Mid-film charge for peak = 10 V: 3.45 uC/cm2
Same, elementary charges: 2.16e+13 /cm2
Cathode-side field with that charge: 10 MV/cm
Mid-film charge for peak = 360 V: 245 uC/cm2
Cathode-side field with that charge: 360 MV/cm
Tunnelling mass: 0.42 free-electron masses
Tunnelling exponent, triangular barrier: 48.3
Tunnelling current, triangular barrier: 3.0e-14 A/cm2
Optical relative permittivity: 2.2
Current factor from image force: 14
Assumed drift speed: 1e+07 cm/s
Transit time: 2.0e-13 s
Electrons in film at once, with image force: 5.2e-07 /cm2
success
```
